# How far in time can a powder average be trusted?

A powder signal is an average over crystallite orientations. A computer replaces that average by a finite sum. This guide derives the time up to which such a sum can be certified, and what it costs. At each **Predict** prompt, stop and write down your answer before you read on.

## 1. Premises and conventions

- The nuclei have spin 1/2, do not interact, do not relax and do not move.
- The field is high, so the shift tensor acts to first order.
- All orientations are equally likely and equally excited.
- Frequencies are angular and are measured from the isotropic line position. The signal carries the sign $e^{+i\omega t}$, with $t\ge 0$.

Let $\mathbf n$ be the unit vector along the field, seen from the crystallite. Then
$$\omega(\mathbf n)=\mathbf n^{T}A\,\mathbf n ,\qquad \operatorname{tr}A=0,$$
with $A$ real and symmetric. In its principal frame,
$$\omega=\delta\left[\frac{3\cos^2\theta-1}{2}+\frac{\eta}{2}\sin^2\theta\cos2\phi\right],$$
with principal values $A_x=-\delta(1-\eta)/2$, $A_y=-\delta(1+\eta)/2$ and $A_z=\delta$. This is a function of pure rank 2.

Angle brackets denote the average over the sphere. The normalised powder signal (FID) and its moments are
$$G(t)=\langle e^{i\omega t}\rangle=\sum_{n=0}^{\infty}\frac{(it)^n}{n!}M_n,\qquad M_n=\langle\omega^n\rangle .$$
The series may be averaged term by term because $\omega$ is bounded.

A quadrature $Q$ has points $\mathbf n_j$ and weights $w_j$:
$$Q[f]=\sum_{j=1}^{N}w_jf(\mathbf n_j),\qquad w_j\ge0,\qquad \sum_jw_j=1 .$$
It is *exact to rank $L$* if $Q[Y_{lm}]=0$ for all $1\le l\le L$. Those are the true averages of these harmonics, so $Q[f]=\langle f\rangle$ for every $f$ built from ranks up to $L$.

## 2. Which ranks does each power of time contain?

**Predict.** The true average keeps nothing but the rank-0 part of $\omega^n$. Does a quadrature therefore need to handle rank 0 alone?

No. The quadrature receives the whole function $\omega^n$ and must cancel each higher harmonic in it. So we need the highest rank present.

The function $\omega^n=(\mathbf n^TA\mathbf n)^n$ is a homogeneous polynomial of degree $2n$ in the components of $\mathbf n$. On the unit sphere, a homogeneous polynomial of degree $2n$ is a sum of spherical harmonics of ranks $2n,2n-2,\dots,0$. Hence the $t^n$ term holds even ranks up to $2n$.

The top rank does occur. For $\eta=0$ and $x=\cos\theta$, the leading term of $\omega^n$ is $(3\delta/2)^nx^{2n}$. Its coefficient is nonzero, and Legendre polynomials of lower rank cannot supply it.

The exactness condition follows at once:
$$Q[\omega^n]=M_n\quad\text{whenever } 2n\le L,\quad\text{that is, } n\le K=\lfloor L/2\rfloor .$$
The quadrature signal $G_Q(t)=Q[e^{i\omega t}]$ therefore agrees with $G(t)$ in its Taylor series through $t^K$.

## 3. A rule you can check by hand

Take the 6 points $\pm\hat x,\pm\hat y,\pm\hat z$ with weight 1/15 each, and the 8 points $(\pm1,\pm1,\pm1)/\sqrt3$ with weight 3/40 each. The weights sum to 1.

Any monomial with an odd exponent averages to zero, both on the sphere and in the rule, by reflection. The remaining monomials through degree 5 give
$$Q[x^2]=\frac2{15}+\frac15=\frac13,\qquad Q[x^4]=\frac2{15}+\frac1{15}=\frac15,\qquad Q[x^2y^2]=\frac1{15},$$
where $x,y$ are components of $\mathbf n$. These equal the sphere averages, so the rule is exact to rank 5 and $K=2$.

**Predict.** Which moment is the first that may go wrong?

The third. Align the rule with the principal frame. At the 8 corner points the frequency is $(A_x+A_y+A_z)/3=0$. At the other 6 it is a principal value. Thus
$$Q[\omega^2]=\frac{2}{15}\operatorname{tr}A^2,\qquad Q[\omega^3]=\frac{2}{15}\operatorname{tr}A^3 .$$
Direct integration over the sphere gives
$$M_2=\frac{2}{15}\operatorname{tr}A^2=\frac{\delta^2(3+\eta^2)}{15},\qquad M_3=\frac{8}{105}\operatorname{tr}A^3=\frac{2\delta^3(1-\eta^2)}{35}.$$
The second moment is right. The third is too large by the factor 7/4 whenever $\eta\neq1$. The order of exactness ends where the rank count says it may.

## 4. From correct moments to a correct signal

Matching $K$ moments describes short times. We want a bound at a stated time. Let $S=\omega_{\max}-\omega_{\min}$ be the span and $\omega_c$ the midpoint of the pattern. Define
$$y=\frac{\omega-\omega_c}{S/2}\in[-1,1],\qquad z=\frac{St}{2},\qquad e^{i\omega t}=e^{i\omega_ct}e^{izy}.$$
The Jacobi–Anger expansion in Chebyshev polynomials $T_k(y)=\cos(k\arccos y)$ reads
$$e^{izy}=J_0(z)+2\sum_{k=1}^{\infty}i^kJ_k(z)T_k(y).$$

**Predict.** What rank does $T_k(y)$ contain, as a function of orientation?

It is a polynomial of degree $k$ in $\omega$, so it holds ranks up to $2k$. A rule exact to rank $L$ averages every term with $k\le K$ correctly. For the remaining terms $|T_k|\le1$, so the quadrature value and the true average each have magnitude at most 1. Their difference is at most 2, and
$$|G_Q(t)-G(t)|\le B_K(z)=4\sum_{k=K+1}^{\infty}|J_k(z)| .$$

### A sufficient rank

Poisson's integral for $J_k$ gives $|J_k(z)|\le(z/2)^k/k!$. The exponential series gives $e^k\ge k^k/k!$, so $k!\ge(k/e)^k$. Together,
$$|J_k(z)|\le\left(\frac{ez}{2k}\right)^k .$$
Suppose $K+1\ge ez$. Then each bracket in the tail is at most 1/2, and summing the geometric series gives
$$B_K(z)\le4\sum_{k=K+1}^{\infty}2^{-k}=2^{2-K}.$$
A tolerance $\varepsilon$ is therefore met up to $t_{\max}$ if
$$K\ge\frac{e\,S\,t_{\max}}2-1\quad\text{and}\quad K\ge2+\log_2\frac1\varepsilon .$$
For a fixed tolerance, an even rank $L$ with $L/2=K$ that grows linearly with $St_{\max}$ is enough. Since $S$ is proportional to $|\delta|$ at fixed $\eta$, this is growth as $|\delta|t_{\max}$.

### Could a slower growth be certified this way?

**Predict.** How many sign changes must a polynomial have if it imitates $\cos(zy)$ on $[-1,1]$?

Suppose a polynomial $p$ of degree $K$ stays within a distance less than 1 of $e^{izy}$ on the interval. At the points $y_j=j\pi/z$ with $|j|\le\lfloor z/\pi\rfloor$, the cosine is alternately $+1$ and $-1$. There $\operatorname{Re}p$ must have the same sign as the cosine. It therefore has a zero between neighbouring points, so
$$K\ge2\lfloor z/\pi\rfloor .$$
A certificate that replaces the exponential by a polynomial in $\omega$ thus needs a rank that grows linearly with time. The sufficient and the necessary rank for this argument differ by a constant factor at large $z$, not by a power.

## 5. The price in points

There are $(L+1)^2$ harmonics of rank up to $L$. Each point supplies two angles and one weight, so $N$ points supply $3N$ unknowns. Equating the two numbers gives the size estimate for Lebedev sets,
$$N\approx\frac{(L+1)^2}{3}.$$
This is a count of equations and unknowns, not a proof that a set of that size exists.

**Predict.** Could a clever rule avoid the quadratic growth?

No, and the proof is short. Real polynomials of degree at most $K$ on the sphere form a space of dimension $(K+1)^2$. If $N<(K+1)^2$, the $N$ linear conditions $p(\mathbf n_j)=0$ have a nonzero solution $p$. Since $K\le L/2$, the square $p^2$ holds no rank above $L$, so the rule must average it correctly. Yet the rule returns 0 while the true average of $p^2$ is positive. The contradiction shows
$$N\ge(K+1)^2 .$$
With $K$ proportional to $St_{\max}$, the number of points grows as $(St_{\max})^2$.

## 6. Random orientations

Now draw $N$ orientations independently and uniformly, with equal weights:
$$G_N=\frac1N\sum_{j=1}^Ne^{i\omega_jt}.$$
Each term has mean $G$. In the mean square error the cross terms vanish by independence, which leaves
$$E|G_N-G|^2=\frac{1}{N}\left(\langle|e^{i\omega t}|^2\rangle-|G|^2\right)=\frac{1-|G(t)|^2}{N}.$$

**Predict.** Does the error grow without limit as $t$ increases?

It does not. The root-mean-square error is at most $N^{-1/2}$ at every time. Random sampling needs no more than $1/\varepsilon^2$ points for an rms error $\varepsilon$, whatever the span. But a tenfold gain in accuracy at a given time costs a hundredfold increase in points. In the quadrature bound, by contrast, each extra unit of $K$ beyond $ez$ halves $2^{2-K}$.

## 7. The axial signal in closed form

To test a rule we need a reference signal. Let $\eta=0$ and $\delta>0$; for negative $\delta$, take the complex conjugate of the result for $|\delta|$. With $x=\cos\theta$,
$$\omega=\frac{\delta(3x^2-1)}2,\qquad S=\frac{3\delta}{2},\qquad a=St .$$
The integrand is even in $x$, so
$$G(t)=e^{-i\delta t/2}F(a),\qquad F(a)=\int_0^1e^{iax^2}dx .$$
Substituting $u=x\sqrt{2a/\pi}$ turns this into Fresnel integrals:
$$F(a)=\sqrt{\frac{\pi}{2a}}\int_0^{\sqrt{2a/\pi}}\left[\cos\frac{\pi u^2}{2}+i\sin\frac{\pi u^2}{2}\right]du .$$

**Predict.** Which orientations control the signal at long times?

Those near $x=0$, where the phase $ax^2$ is stationary. To see this, write the integral as one from 0 to $\infty$ minus one from 1 to $\infty$. The first is $\frac12\sqrt{\pi/a}\,e^{i\pi/4}$. In the second, integrate by parts with $e^{iax^2}dx=d(e^{iax^2})/(2iax)$:
$$\int_1^\infty e^{iax^2}dx=-\frac{e^{ia}}{2ia}+\frac1{2ia}\int_1^\infty\frac{e^{iax^2}}{x^2}dx .$$
The same step applied to the last integral bounds its magnitude by
$$\frac1{2a}+\frac1{2a}\int_1^\infty\frac{3\,dx}{x^4}=\frac1a .$$
Therefore
$$F(a)=\frac12\sqrt{\frac{\pi}{a}}\,e^{i\pi/4}+\frac{e^{ia}}{2ia}+r,\qquad |r|\le\frac1{2a^2}.$$
The first term dominates as $a\to\infty$, and the axial signal decays as
$$|G(t)|\to\frac12\sqrt{\frac{\pi}{St}}=\sqrt{\frac{\pi}{6\delta t}} .$$

## 8. A ring rule with explicit weights

For the test we also need a rule of known rank. Take an even $L$, set $n=L+1$, and place rings at the polar angles
$$\theta_k=\frac{(2k-1)\pi}{2n},\qquad k=1,\dots,n .$$
Each ring carries $n$ equally spaced azimuths of equal weight. The azimuth sum removes every harmonic with $0<|m|\le L$. What remains is $m=0$, a polynomial of degree at most $L$ in $x=\cos\theta$. The ring weights $v_k$ must therefore reproduce
$$\frac12\int_{-1}^{1}T_m(x)\,dx=\begin{cases}1/(1-m^2)&m\text{ even}\\0&m\text{ odd}\end{cases}\qquad(0\le m\le L).$$
Choose
$$v_k=\frac1n\left[1-2\sum_{j=1}^{L/2}\frac{\cos2j\theta_k}{4j^2-1}\right].$$

**Predict.** Which property of the angles makes these weights work?

Discrete orthogonality. On these angles $\sum_k\cos p\theta_k=0$ for integers $0<|p|<2n$. Hence, for $1\le j\le L/2$, the sum $\sum_k\cos m\theta_k\cos2j\theta_k$ is $n/2$ if $m=2j$ and zero otherwise. It follows that $\sum_kv_kT_{2j}(\cos\theta_k)=-1/(4j^2-1)$, as required. The case $m=0$ gives $\sum_kv_k=1$, and odd $m$ give 0.

The weights are positive. Since $2/(4j^2-1)=1/(2j-1)-1/(2j+1)$, the subtracted sum is at most $1-1/(L+1)$, which is less than 1. All premises of the error bound hold.

For an axial tensor, put the polar axis of the rule along the tensor axis. Every point of a ring then has the same frequency, and the signal apart from its phase factor $e^{-i\delta t/2}$ is
$$F_Q(a)=\sum_{k=1}^nv_k\,e^{ia\cos^2\theta_k}.$$

## 9. Numerical illustration: a wide platinum pattern

Consider a model of a powdered platinum silicide contact material. It has one platinum site with spin 1/2 and an axial shift tensor with $\delta>0$. The assumed span is 10000 ppm. The reference frequency is 100 MHz, and the signal is wanted up to 5 µs within a tolerance of 0.001. The results belong to this model.

The span in ordinary frequency is 1 MHz. Multiplying by $2\pi t_{\max}$ gives
$$a=St_{\max}=2z .$$
Its value is 31.4 rad, so $z=$ 15.7.

**Predict.** Will a rule of rank 14 do? Compare its $K$ with $2z/\pi$.

It has $K=$ 7, while $2z/\pi=$ 10. No polynomial of that degree can imitate the exponential within a distance less than 1. The table compares this rule with one of rank 50, both built from the ring formula and evaluated at $t_{\max}$.

| Quantity | Value |
|---|---|
| Signal magnitude from the integral | 0.147 |
| Leading long-time term | 0.158 |
| Error of the rank 14 rule | 0.497 |
| Error of the rank 50 rule | 6.3 × 10⁻⁸ |
| Bound $B_K$ for rank 50 | 2.48 × 10⁻⁴ |

The lower rank gives an error larger than the signal itself. The higher rank meets the tolerance, and its error lies below the bound. The bound also covers all earlier times: for $k>z$, $J_k$ is positive and increases on the interval from 0 to $z$, so each tail term is largest at $t_{\max}$.

The simple sufficient condition $K+1\ge ez$ would have asked for a rank of at least 83.4. Evaluating the Bessel tail directly certifies the smaller rank 50.

Now compare the costs for a general orientation of the tensor:

| Scheme | Points |
|---|---|
| Lower limit $(K+1)^2$ at rank 50 | 676 |
| Lebedev estimate $(L+1)^2/3$ | 867 |
| Ring rule $(L+1)^2$ | 2601 |
| Random sampling, rms error equal to the tolerance | 9.78 × 10⁵ |

At this time and tolerance, the rank-exact rules need fewer points than random sampling. Doubling $t_{\max}$ doubles $z$ and, in the linear regime of the rank condition, multiplies the quadrature cost by about four. The random cost stays below $1/\varepsilon^2$.